# When one attractive site binds, and what periodic cells show: a numerical check

```python
"""
Result under test: on a simple-cubic lattice (hopping -t, band edge -6t) one
site of energy -U binds an electron only if U > Uc = 2t/W, about 3.96 t.
A periodic cell of N = L^3 sites has a level below -6t for every U > 0;
an antiperiodic cell has none for U <= Uc.
Symbols: depth = -6t - E (positive below the edge), g = site Green function
with reversed sign, W = integral of [exp(-x) I0(x)]^3, kappa = decay constant
per lattice spacing. Lattice tests use t = 1; the example uses eV and nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import i0e, ive

PERIODIC, ANTIPERIODIC = 0.0, 0.5


def band(L, shift, ratio=0.0):
    """Host energies; ratio = second/first neighbour hopping at fixed mass."""
    c = np.cos(2 * np.pi * (np.arange(L) + shift) / L)
    x, y, z = c[:, None, None], c[None, :, None], c[None, None, :]
    t1 = 1 / (1 + 4 * ratio)
    return (-2 * t1 * (x + y + z)
            - 4 * ratio * t1 * (x * y + y * z + z * x)).ravel()


def cell_level(U, L, shift=PERIODIC):
    """Depth below -6 and defect-site weight of the lowest cell level."""
    energies = band(L, shift)
    lowest = energies.min()
    gaps = energies - lowest
    d = brentq(lambda q: np.mean(1 / (gaps + q)) - 1 / U,
               0.999 * U / L**3, 1.001 * U, xtol=1e-15, rtol=1e-13)
    weight = 1 / (U**2 * np.mean(1 / (gaps + d)**2))
    return d - (lowest + 6), weight


def hamiltonian(L, sign=1):
    """Real-space host matrix; sign = -1 gives antiperiodic boundaries."""
    hop = np.zeros((L, L))
    for i in range(L):
        hop[(i + 1) % L, i] += sign if i == L - 1 else 1
    hop = hop + hop.T
    one = np.eye(L)
    return -(np.kron(np.kron(hop, one), one) + np.kron(np.kron(one, hop), one)
             + np.kron(np.kron(one, one), hop))


def ground(matrix):
    value, vector = eigh(matrix, subset_by_index=[0, 0])
    return value[0], vector[:, 0]


def g_infinite(depth):
    """Infinite-lattice g from the Bessel integral, with x = z^2."""
    return quad(lambda z: z * np.exp(-depth * z * z / 2) * i0e(z * z)**3,
                0, np.inf, epsabs=1e-11, epsrel=1e-10, limit=400)[0]


# Threshold: Bessel integral against a two-dimensional momentum integral
watson = 2 * g_infinite(0.0)
Uc = 2 / watson
nodes, wts = np.polynomial.legendre.leggauss(60)
u, wu = (nodes + 1) * np.pi / 2, wts * np.pi / 2
v, wv = (nodes + 1) / 2, wts / 2
uu, vv = np.meshgrid(u, v, indexing="ij")
am1 = 2 * np.sin(uu / 2)**2 + 2 * np.sin(uu * vv / 2)**2
watson_k = 2 / np.pi**2 * np.sum(np.outer(wu, wv) * uu
                                 / np.sqrt(am1 * (am1 + 2)))
assert abs(watson - watson_k) < 1e-7
assert abs(Uc - 3.96) < 0.005

# Cell levels and site weights against direct diagonalization
for L in (3, 4, 6):
    for U in (0.1, 3.0, 5.0):
        for shift, sign in ((PERIODIC, 1), (ANTIPERIODIC, -1)):
            H = hamiltonian(L, sign)
            H[0, 0] -= U
            energy, state = ground(H)
            depth, weight = cell_level(U, L, shift)
            assert abs(-6 - energy - depth) < 1e-9
            if sign == 1:
                assert -6 - energy > 1e-5
                assert abs(state[0]**2 - weight) < 1e-8
            elif U < Uc:
                assert -6 - energy < 0

# Image sums behind the bracketing of the true level
for L in (3, 4, 7):
    for x in (0.5, 5.0, 40.0):
        n = np.arange(-60, 61)
        for shift, sign in ((PERIODIC, 1.0), (ANTIPERIODIC, -1.0)):
            k = 2 * np.pi * (np.arange(L) + shift) / L
            direct = np.mean(np.exp(x * (np.cos(k) - 1)))
            images = np.sum(sign**np.abs(n) * ive(np.abs(n) * L, x))
            assert abs(direct - images) < 1e-10
            assert (direct - i0e(x)) * sign > 0
for L in (4, 7, 16):
    assert cell_level(Uc, L, ANTIPERIODIC)[0] < 0

# Distant Green function and binding just above threshold
R, eps = 12, 0.01
far = quad(lambda z: z * np.exp(-eps * z * z / 2) * ive(R, z * z)
           * i0e(z * z)**2, 0, 80, limit=400)[0]
assert abs(far * 4 * np.pi * R * np.exp(np.sqrt(eps) * R) - 1) < 0.02
U_near = 1.005 * Uc
near = brentq(lambda e: g_infinite(e) - 1 / U_near, 1e-7, 1e-2, xtol=1e-12)
assert abs(near / (16 * np.pi**2 * (1 / Uc - 1 / U_near)**2) - 1) < 0.02

# Lattice constant alpha: theta-function integral against a lattice sum
m = np.arange(-8, 9)


def alpha_integrand(s):
    theta = np.sum(np.exp(-np.pi * m**2 * s))
    return (1 + s**-0.5) * (theta**3 - 1)


alpha = 3 - quad(alpha_integrand, 1, 14, epsabs=1e-11)[0]
host = np.sort(band(64, PERIODIC) + 6)
g_without_zero = np.sum(1 / host[1:]) / 64**3
assert abs(4 * np.pi * 64 * (1 / Uc - g_without_zero) / alpha - 1) < 5e-3

# Size law at threshold
n = np.arange(-20, 21)
r = np.sqrt(n[:, None, None]**2 + n[None, :, None]**2
            + n[None, None, :]**2).ravel()
r = r[r > 0]
y_crit = brentq(lambda y: np.sum(np.exp(-y * r) / r) - y, 1, 4)
scaled = {L: cell_level(Uc, L)[0] * L**2 for L in (32, 64)}
assert abs((2 * scaled[64] - scaled[32]) / y_crit**2 - 1) < 0.01

# Example: rough In-Ga-Zn oxide regime
mass, spacing, temperature = 0.35, 0.33, 300.0
permittivity, sigma = 10.0, 0.30
t = sc.hbar**2 / (2 * mass * sc.m_e * (spacing * 1e-9)**2) / sc.e
kT = sc.k * temperature / sc.e
weak, strong = 3.0, 5.0
uw, us = weak / t, strong / t
assert uw < Uc < us


def weak_law(L):
    return 1 / (L**3 * (1 / uw - 1 / Uc + alpha / (4 * np.pi * L)))


assert abs(cell_level(uw, 32)[0] / weak_law(32) - 1) < 5e-3
weight_limit = (Uc / (Uc - uw))**2
nw = {L: L**3 * cell_level(uw, L)[1] for L in (32, 64)}
assert abs((2 * nw[64] - nw[32]) / weight_limit - 1) < 0.05

# Strong defect: true depth, bracketing, exponential size error
bound, bound_weight = cell_level(us, 64)
bound_quad = brentq(lambda e: g_infinite(e) - 1 / us, 1e-3, us, xtol=1e-12)
assert abs(bound - bound_quad) < 1e-7
kappa = np.arccosh(1 + bound / 2)
for L in (4, 6, 8, 12):
    assert cell_level(us, L, ANTIPERIODIC)[0] < bound < cell_level(us, L)[0]
error = {L: cell_level(us, L)[0] - bound for L in (20, 28)}
assert abs(error[28] / error[20] / (np.exp(-8 * kappa) * 20 / 28) - 1) < 0.05
bound_near = 16 * np.pi**2 * (1 / Uc - 1 / us)**2

# Neglected: Coulomb tail, hydrogenic formula against a radial grid
rydberg = sc.value("Rydberg constant times hc in eV")
donor = rydberg * mass / permittivity**2
radius = sc.value("Bohr radius") * 1e9 * permittivity / mass
h = 0.02
grid = h * np.arange(1, 1251)
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * permittivity) * 1e9
kinetic = t * spacing**2 / h**2
radial = eigh_tridiagonal(2 * kinetic - coulomb / grid,
                          -kinetic * np.ones(grid.size - 1),
                          eigvals_only=True, select="i",
                          select_range=(0, 0))[0]
assert abs(-radial / donor - 1) < 2e-3

# Neglected: site disorder, perturbation theory against diagonalization
LD, samples = 8, 24
rng = np.random.default_rng(5)
H0 = hamiltonian(LD)
centred, means = [], []
for _ in range(samples):
    noise = rng.normal(0, sigma / t, LD**3)
    means.append(noise.mean())
    low = eigh(H0 + np.diag(noise - noise.mean()), eigvals_only=True,
               subset_by_index=[0, 0])[0]
    centred.append(low + 6)
host8 = np.sort(band(LD, PERIODIC) + 6)
shift_theory = -(sigma / t)**2 * np.sum(1 / host8[1:]) / LD**3
shift_found = np.mean(centred)
assert abs(shift_found / shift_theory - 1) < 0.10
spread_theory = sigma / np.sqrt(LD**3)
spread_found = t * np.std(np.array(centred) + np.array(means), ddof=1)
# 24 samples fix a standard deviation to about 15 percent (one sigma)
assert abs(spread_found / spread_theory - 1) < 0.45


# Neglected: second-neighbour hopping at the same effective mass
def threshold(ratio):
    t1 = 1 / (1 + 4 * ratio)
    edge = -6 * t1 - 12 * ratio * t1
    g = [np.mean(1 / (band(L, ANTIPERIODIC, ratio) - edge)) for L in (32, 64)]
    return 1 / (2 * g[1] - g[0])


second = 0.10
assert abs(threshold(0.0) / Uc - 1) < 1e-4
for ratio in (0.0, second):
    e = band(1000, PERIODIC, ratio) if False else None
    q = 0.01 * np.array([1.0, 2.0, 3.0])
    c = np.cos(q)
    t1 = 1 / (1 + 4 * ratio)
    rise = (2 * t1 * (3 - c.sum()) + 4 * ratio * t1
            * (3 - c[0] * c[1] - c[1] * c[2] - c[2] * c[0]))
    assert abs(rise / np.sum(q**2) - 1) < 1e-3
Uc_second = threshold(second)

# Neglected: changed hopping (factor s) between the defect and its neighbours
s, trial = 1.10, 0.3
g_cell = np.mean(1 / (band(6, PERIODIC) + 6 + trial))
U_trial = 6 + trial + s**2 * (-6 - trial + 1 / g_cell)
H = hamiltonian(6)
H[0, :] *= s
H[:, 0] *= s
H[0, 0] = -U_trial
assert abs(ground(H)[0] + 6 + trial) < 1e-9
Uc_bond = 6 - s**2 * (6 - Uc)

L_kT = next(L for L in range(3, 40) if t * cell_level(uw, L)[0] < kT)
density = 1 / (4 * spacing * 1e-7)**3

print(f"effective mass (rough) = {mass:.2f} m0")
print(f"cation spacing (rough) = {spacing:.2f} nm")
print(f"hopping t = {t:.4f} eV; band width 12t = {12*t:.2f} eV")
print(f"W: Bessel {watson:.7f}, momentum {watson_k:.7f}")
print(f"threshold Uc/t = {Uc:.5f}; Uc = {Uc*t:.3f} eV")
print(f"alpha = {alpha:.6f}; y = {y_crit:.5f}; y^2 = {y_crit**2:.4f}")
print(f"depth*L^2/t at Uc: L=32 {scaled[32]:.4f}, L=64 {scaled[64]:.4f}")
print(f"weak U = {weak:.2f} eV = {uw:.4f} t")
print(f"strong U = {strong:.2f} eV = {us:.4f} t")
print("Depth below -6t in meV (negative = above the edge)")
print("P periodic, A antiperiodic; w weak, c at Uc, s strong")
print("  L     N      P,w      P,c      P,s      A,w      A,s")
for L in (3, 4, 6, 8, 12, 16, 32):
    row = [cell_level(uw, L)[0], cell_level(Uc, L)[0], cell_level(us, L)[0],
           cell_level(uw, L, ANTIPERIODIC)[0],
           cell_level(us, L, ANTIPERIODIC)[0]]
    print(f"{L:3d} {L**3:5d} " + " ".join(f"{1000*t*d:8.2f}" for d in row))
print("Size law for weak U, and site weights (dimensionless)")
for L in (4, 8, 16, 32):
    w = cell_level(uw, L)[1]
    print(f"L={L}: law {1000*t*weak_law(L):.3f} meV, weight w {w:.5f}, "
          f"N*w {L**3*w:.2f}, s {cell_level(us, L)[1]:.4f}")
print(f"limit of N*weight, weak = {weight_limit:.2f}")
print(f"strong, infinite lattice: depth = {1000*t*bound:.2f} meV")
print(f"strong, near-threshold formula = {1000*t*bound_near:.2f} meV")
print(f"strong, infinite lattice: site weight = {bound_weight:.4f}")
print(f"strong: kappa' = {kappa:.4f} per site; "
      f"1/kappa' = {spacing/kappa:.3f} nm")
print(f"kT at {temperature:.0f} K = {1000*kT:.2f} meV")
print(f"first L with weak false depth below kT = {L_kT}, "
      f"depth {1000*t*cell_level(uw, L_kT)[0]:.2f} meV")
print(f"L=4 cell: edge {4*spacing:.2f} nm, defects {density:.2e} cm^-3")
print(f"relative permittivity (rough) = {permittivity:.0f}")
print(f"Coulomb donor: depth {1000*donor:.1f} meV, radius {radius:.2f} nm")
print(f"site disorder rms (chosen) = {sigma:.2f} eV, L = {LD}")
print(f"edge shift: found {1000*t*shift_found:.2f}, "
      f"theory {1000*t*shift_theory:.2f} meV")
print(f"edge spread: found {1000*spread_found:.2f}, "
      f"theory {1000*spread_theory:.2f} meV")
print(f"second-neighbour ratio {second:.2f}, same mass: "
      f"Uc = {Uc_second*t:.3f} eV")
print(f"defect bonds times {s:.2f}: Uc = {Uc_bond*t:.3f} eV")
print("tests ok")
```

Printed output:

```
effective mass (rough) = 0.35 m0
cation spacing (rough) = 0.33 nm
hopping t = 0.9996 eV; band width 12t = 12.00 eV
W: Bessel 0.5054620, momentum 0.5054620
threshold Uc/t = 3.95678; Uc = 3.955 eV
alpha = 2.837297; y = 1.94577; y^2 = 3.7860
depth*L^2/t at Uc: L=32 3.7696, L=64 3.7774
weak U = 3.00 eV = 3.0012 t
strong U = 5.00 eV = 5.0020 t
Depth below -6t in meV (negative = above the edge)
P periodic, A antiperiodic; w weak, c at Uc, s strong
  L     N      P,w      P,c      P,s      A,w      A,s
  3    27   230.00   424.45   804.93 -1522.79    14.49
  4    64   110.64   235.11   573.10  -965.69   263.51
  6   216    38.38   103.83   436.35  -508.37   376.54
  8   512    17.71    58.43   409.04  -317.05   396.23
 12  1728     5.78    26.03   402.21  -158.10   401.52
 16  4096     2.57    14.67   401.87   -94.60   401.82
 32 32768     0.35     3.68   401.84   -26.08   401.84
Size law for weak U, and site weights (dimensionless)
L=4: law 114.076 meV, weight w 0.08390, N*w 5.37, s 0.4744
L=8: law 17.962 meV, weight w 0.01758, N*w 9.00, s 0.5878
L=16: law 2.580 meV, weight w 0.00299, N*w 12.23, s 0.6090
L=32: law 0.349 meV, weight w 0.00044, N*w 14.43, s 0.6091
limit of N*weight, weak = 17.15
strong, infinite lattice: depth = 401.84 meV
strong, near-threshold formula = 440.24 meV
strong, infinite lattice: site weight = 0.6091
strong: kappa' = 0.6239 per site; 1/kappa' = 0.529 nm
kT at 300 K = 25.85 meV
first L with weak false depth below kT = 7, depth 25.41 meV
L=4 cell: edge 1.32 nm, defects 4.35e+20 cm^-3
relative permittivity (rough) = 10
Coulomb donor: depth 47.6 meV, radius 1.51 nm
site disorder rms (chosen) = 0.30 eV, L = 8
edge shift: found -20.45, theory -20.22 meV
edge spread: found 12.30, theory 13.26 meV
second-neighbour ratio 0.10, same mass: Uc = 3.653 eV
defect bonds times 1.10: Uc = 3.526 eV
tests ok
```
